GENERATION RATE FOR TWO-ELECTRON-ASSISTED OXYGEN VACANCY FORMATION
Solution key

QUESTION

A model film of amorphous HfO₂ contains independent precursor sites. Each site holds zero, one or two electrons, and two electrons on one site form an electron bipolaron. Breaking a Hf–O bond at a doubly occupied site displaces the oxygen ion and leaves an oxygen vacancy. Find the rate of vacancy formation per precursor by two different methods, state what each method assumes, and examine the dependence of the rate on injection, field and temperature.

CONVENTIONS AND PREMISES

The states are numbered by their electron count: 0, 1 and 2. The allowed transitions and their rates, in events per unit time, are:

0 → 1: first capture, c₁
1 → 0: emission of the single electron, e₁
1 → 2: second capture, c₂
2 → 1: emission from the bipolaron, e₂
2 → vacancy: bond breaking, k

The breaking rate is

k = ν exp[−(E₂ − pF)/(k_B T)].

Here ν is the attempt frequency, E₂ the barrier of the doubly occupied site at zero field, F the magnitude of the applied field, and T the temperature. The symbol p is the effective dipole moment along the field, with any local-field factor included; it is positive when the field lowers the barrier. The letter k without a subscript is a rate, and k_B is the Boltzmann constant.

All five rates are constant in time. The rates c₁, c₂ and k are positive, while e₁ and e₂ are positive unless a limit says otherwise. A vacancy does not heal.

The generation rate G needs a definition that does not depend on the elapsed stress time. Let each broken precursor be replaced at once by an intact, empty one. Then G is the long-run number of vacancies formed per site and per unit time.

Required result:

G = k c₁c₂ / D, with D = c₁c₂ + (c₁ + e₁)(e₂ + k) + c₂k.

PART (a). FIRST DERIVATION: STATIONARY OCCUPANCIES [8 marks]

Step 1. Write the balance of probabilities.

Let P₀, P₁ and P₂ be the probabilities that the site is in state 0, 1 or 2. Replacement turns each breaking event into a transition from 2 to 0. Therefore

dP₀/dt = −c₁P₀ + e₁P₁ + kP₂
dP₁/dt = c₁P₀ − (e₁ + c₂)P₁ + e₂P₂
dP₂/dt = c₂P₁ − (e₂ + k)P₂.

The right-hand sides add to zero, so P₀ + P₁ + P₂ = 1 is preserved.

Step 2. Identify G.

The cycle 0 → 1 → 2 → 0 has positive rates throughout, so every state can be reached from every other. A finite Markov chain with this property has one stationary distribution, and the long-run fraction of time spent in each state equals its stationary probability. Bonds break at rate k during the time spent in state 2. Hence

G = kP₂, taken in the stationary state.

Step 3. Express P₁ and P₀ through P₂.

Setting dP₂/dt = 0 gives

P₁ = (e₂ + k)P₂/c₂.

Setting dP₀/dt = 0 gives

P₀ = (e₁P₁ + kP₂)/c₁ = [e₁(e₂ + k) + c₂k]P₂/(c₁c₂).

The remaining balance equation follows from these two, because the three right-hand sides add to zero.

Step 4. Normalise.

1 = P₂{1 + (e₂ + k)/c₂ + [e₁(e₂ + k) + c₂k]/(c₁c₂)}.

Over the common denominator c₁c₂, the numerator in braces is

c₁c₂ + c₁(e₂ + k) + e₁(e₂ + k) + c₂k = D.

The occupancies are therefore

P₀ = [e₁(e₂ + k) + c₂k]/D
P₁ = c₁(e₂ + k)/D
P₂ = c₁c₂/D.

Step 5. Multiply P₂ by the breaking rate.

G = kP₂ = k c₁c₂ / [c₁c₂ + (c₁ + e₁)(e₂ + k) + c₂k].

This is the required result.

PART (b). SECOND DERIVATION: MEAN WAITING TIME [8 marks]

This route follows one precursor from its empty state to its breaking. It uses no occupancy probabilities.

Step 1. Relate G to a mean time.

Let τ be the mean time from an empty site to a vacancy. With replacement, successive lifetimes are independent and have the same distribution. The elementary renewal theorem then gives the long-run number of events per unit time as

G = 1/τ.

The mean τ is finite, because breaking can be reached from each of the finitely many intact states.

Step 2. Divide the path into three stages.

To break, an empty site must first reach state 1, then reach state 2, then break. Let t₀₁, t₁₂ and t₂ᵥ be the mean durations of these stages, where v denotes the vacancy. Each stage includes every setback that occurs before its goal is first reached. Thus

τ = t₀₁ + t₁₂ + t₂ᵥ.

Step 3. First capture.

The only exit from state 0 is capture at rate c₁, so

t₀₁ = 1/c₁.

Step 4. Second capture.

A visit to state 1 lasts 1/(e₁ + c₂) on average. It ends in emission with probability e₁/(e₁ + c₂). After emission the site must regain its first electron and start this stage again:

t₁₂ = 1/(e₁ + c₂) + [e₁/(e₁ + c₂)](t₀₁ + t₁₂).

Multiplication by e₁ + c₂ and cancellation of e₁t₁₂ give

c₂t₁₂ = 1 + e₁t₀₁,

and hence

t₁₂ = 1/c₂ + e₁/(c₁c₂) = (c₁ + e₁)/(c₁c₂).

Step 5. Bond breaking.

A visit to state 2 lasts 1/(e₂ + k) on average. It ends in emission with probability e₂/(e₂ + k), after which the site must return to state 2:

t₂ᵥ = 1/(e₂ + k) + [e₂/(e₂ + k)](t₁₂ + t₂ᵥ).

The same rearrangement gives

kt₂ᵥ = 1 + e₂t₁₂,

and hence

t₂ᵥ = 1/k + (e₂/k)t₁₂ = 1/k + e₂(c₁ + e₁)/(k c₁c₂).

The two terms have a direct reading. The site spends a total mean time 1/k as a bipolaron. It also loses an electron from that state e₂/k times on average, and each loss costs a further mean time t₁₂.

Step 6. Add the stages.

τ = 1/c₁ + (c₁ + e₁)/(c₁c₂) + 1/k + e₂(c₁ + e₁)/(k c₁c₂).

Over the common denominator k c₁c₂ this becomes

τ = [c₂k + k(c₁ + e₁) + c₁c₂ + e₂(c₁ + e₁)]/(k c₁c₂) = D/(k c₁c₂).

Inversion gives

G = 1/τ = k c₁c₂ / [c₁c₂ + (c₁ + e₁)(e₂ + k) + c₂k],

in agreement with part (a).

PART (c). WHAT EACH ROUTE ASSUMES [4 marks]

Both routes assume independent sites, capture and emission of one electron at a time, breaking from state 2 alone, no healing, and rates that do not change during the stress. Both also assume that a replacement site starts empty.

The first route assumes memoryless transitions with instantaneous rates, since these give the balance equations. It assumes that the stationary state describes the long-run average, which follows from the connected cycle of states. Replacement enters through the term kP₂ in the equation for P₀.

The second route assumes independent, identically distributed lifetimes with a finite mean. Within a lifetime it uses the mean duration of each visit and the probabilities of its possible endings, both independent of the earlier history. It does not use the full distribution of visit durations. The same τ therefore follows for non-exponential visits if those means and probabilities are unchanged.

Replacement is needed to turn τ into a long-run event rate, but not to define τ. In a film without replacement, 1/G is still the mean breaking time of an initially empty precursor. It does not follow that vacancies appear at rate G from the start: the initial rate is kP₂(0) = 0.

The starting state also explains the term c₂k in D. If replacements started with one electron, the first stage would be absent and the mean time would be τ − 1/c₁. The rate would then be

k c₁c₂/[c₁c₂ + (c₁ + e₁)(e₂ + k)].

The term c₂k thus accounts for the first capture after each replacement.

PART (d). FROM LOW INJECTION TO SATURATION [6 marks]

Let J be the magnitude of the electron current density and q the elementary charge. Take constant capture cross-sections σ₁ and σ₂, so that

c₁ = σ₁J/q and c₂ = σ₂J/q.

Vary J at fixed F and T, with e₁, e₂ and k independent of J. Division of D by c₁c₂ gives

G = k/(1 + A/J + B/J²),

where

A = q[(e₂ + k)/σ₂ + k/σ₁]
B = q²e₁(e₂ + k)/(σ₁σ₂).

Low injection. For e₁ > 0 and J → 0, the term B/J² dominates:

G → kJ²/B = σ₁σ₂J²k/[q²e₁(e₂ + k)].

The rate is quadratic in J. It is also proportional to k if k ≪ e₂, and then

G ≈ σ₁σ₂J²k/(q²e₁e₂).

If instead k ≫ e₂, the factor k cancels and G ≈ σ₁σ₂J²/(q²e₁). Every bipolaron formed then has a probability close to one of breaking the bond before it loses an electron.

The quadratic law also needs emission of the first electron. If e₁ = 0, then B = 0 and the low-injection law is linear, G → kJ/A. The first electron then waits for the second, however long that takes.

Saturation. For J → ∞, both A/J and B/J² vanish, and

G → k = ν exp[−(E₂ − pF)/(k_B T)].

The site is then doubly occupied almost all the time, and the thermochemical breaking step sets the rate.

Between the limits, the local power of J is

m = d ln G/d ln J = (AJ + 2B)/(J² + AJ + B).

Its derivative is

dm/dJ = −(AJ² + 4BJ + AB)/(J² + AJ + B)².

This is negative, so m falls steadily from 2 to 0. The half-saturation condition G = k/2 gives J² − AJ − B = 0, whose positive root is

J_half = A/2 + √(A²/4 + B).

PART (e). FIELD AND TEMPERATURE DEPENDENCE [5 marks]

Collect the terms of D that contain k:

D = a + bk, with a = c₁c₂ + (c₁ + e₁)e₂ and b = c₁ + c₂ + e₁.

At fixed capture and emission rates,

s = d ln G/d ln k = a/(a + bk).

Thus 0 < s < 1. Since d ln k/dF = p/(k_B T), the field acceleration is

d ln G/dF = s p/(k_B T).

The apparent activation energy, again at fixed capture and emission rates and at fixed F, is

−d ln G/d[1/(k_B T)] = s(E₂ − pF).

Both quantities are reduced by the same factor s. At low injection s → e₂/(e₂ + k), and at saturation s → 1. In the opposite limit k → ∞, s → 0 and the supply of electrons sets the rate:

G → c₁c₂/(c₁ + c₂ + e₁).

Calculating P₂ without breaking and then multiplying by k gives k c₁c₂/a, which equals G/s and is therefore too large.

PART (f). NUMERICAL EXAMPLE [5 marks]

The film is at T = 400 K in a field F = 0.5 V/nm. The following parameters are assumed for the model:

ν = 10¹³ s⁻¹
E₂ = 1.6 eV
p = qd, with d = 7 Å
σ₁ = 10⁻¹⁴ cm² and σ₂ = 10⁻¹⁵ cm²
e₁ = 0.1 s⁻¹ and e₂ = 0.01 s⁻¹

Breaking rate. The thermal energy is k_B T = 0.0345 eV, and the field lowers the barrier to 1.25 eV. Hence k = 0.00178 s⁻¹.

Capture rates. At J = 10⁻⁶ A/cm², c₁ = 0.0624 s⁻¹ and c₂ = 0.00624 s⁻¹.

First route. The stationary occupancies are

P₀ = 0.514, P₁ = 0.318, P₂ = 0.168.

The generation rate is G = kP₂ = 3.00 × 10⁻⁴ s⁻¹.

Second route. The mean stage durations are

t₀₁ = 16.0 s
t₁₂ = 417 s
t₂ᵥ = 2900 s.

Their sum is τ = 3340 s, and 1/τ = 3.00 × 10⁻⁴ s⁻¹, as in the first route. The last stage is the longest. During it the bipolaron loses an electron 5.61 times on average before the bond breaks.

Dependence on injection. At the same field and temperature:

J = 10⁻⁸ A/cm²: G/k = 3.29 × 10⁻⁵, m = 1.99
J = 10⁻⁷ A/cm²: G/k = 0.00310, m = 1.93
J = 10⁻⁶ A/cm²: G/k = 0.168, m = 1.34
J = 10⁻⁵ A/cm²: G/k = 0.818, m = 0.206
J = 10⁻⁴ A/cm²: G/k = 0.981, m = 0.0194

Half-saturation occurs at J_half = 2.94 × 10⁻⁶ A/cm². The first row lies close to the quadratic law: G there is 0.994 times kJ²/B. The last row lies close to saturation.

Sensitivity. At J = 10⁻⁶ A/cm², s = 0.870. The field acceleration is 17.7 nm/V, compared with 20.3 nm/V for k itself. The apparent activation energy is 1.09 eV. Ignoring breaking when calculating P₂ would overstate G by a factor of 1.15.